# Electron Shot Noise in a Ten-Nanometre Square of Resist: test program

```python
"""Shot noise of electron-beam writing.

Result under test: a dose D on a square of side L brings on average
N = D L^2 / e electrons, with relative noise 1/sqrt(N); for 100 uC/cm2
and 10 nm this is about 624 electrons and 4 percent.
Symbols: D dose, L side, e elementary charge, M electrons emitted by the
cathode during the dwell time, p probability that one reaches the resist,
m mean number of inelastic events per electron in the resist,
c relative spread of the energy left by one event.
Random electrons are simulated with a fixed seed.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import norm, poisson

rng = np.random.default_rng(12345)
e = const.e
UC_CM2 = 1e-6 / 1e-4      # one uC/cm2 in C/m2
NM = 1e-9

# Inputs: dose and side from the problem, the others rough typical values
dose_uc = 100.0
side_nm = 10.0
beam_current = 1e-9       # A
cathode_current = 100e-6  # A
thickness_nm = 50.0
free_path_nm = 150.0
blur_nm = 2.0
back_fraction = 0.15
dose_error = 0.01
loss_spread = 1.0         # exponential distribution of losses


def mean_number(dose, side):
    """Mean electron number for dose in uC/cm2 and side in nm."""
    return dose * UC_CM2 * (side * NM) ** 2 / e


charge = dose_uc * UC_CM2 * (side_nm * NM) ** 2
N = mean_number(dose_uc, side_nm)
noise = 1 / math.sqrt(N)
dwell = charge / beam_current
p = beam_current / cathode_current
M = round(cathode_current * dwell / e)

# Mean number again, in centimetres and through moles of electrons
faraday = const.physical_constants["Faraday constant"][0]
moles = dose_uc * 1e-6 * (side_nm * 1e-7) ** 2 / faraday
assert abs(moles * const.N_A / N - 1) < 1e-8
assert round(N) == 624 and round(100 * noise) == 4


def binomial_pmf(trials, prob):
    """Explicit binomial probabilities built from successive ratios."""
    mean = trials * prob
    top = int(mean + 12 * math.sqrt(mean))
    k = np.arange(top)
    steps = np.log((trials - k) / (k + 1.0) * prob / (1 - prob))
    logs = trials * math.log1p(-prob) + np.concatenate(([0], np.cumsum(steps)))
    return np.arange(top + 1), np.exp(logs)


def moments(k, pmf):
    mean = np.sum(k * pmf)
    return mean, np.sum((k - mean) ** 2 * pmf)


# A regular cathode followed by rare passage gives Poisson statistics
k, pmf = binomial_pmf(M, p)
mean_sum, var_sum = moments(k, pmf)
assert abs(pmf.sum() - 1) < 1e-8
assert abs(mean_sum / N - 1) < 1e-6
assert abs(var_sum / (M * p * (1 - p)) - 1) < 1e-6
distance = 0.5 * np.sum(np.abs(pmf - poisson.pmf(k, N)))
assert distance < p
assert abs(math.sqrt(var_sum) / mean_sum / noise - 1) < 1e-4

# Dose or side needed for one percent noise, checked by explicit sums
target = 0.01
dose_needed = e / ((side_nm * NM) ** 2 * target ** 2) / UC_CM2
side_needed = math.sqrt(e / (dose_uc * UC_CM2)) / target / NM
for d, s in ((dose_needed, side_nm), (dose_uc, side_needed)):
    emitted = round(d * 1e-6 * (s * 1e-7) ** 2 / e / p)
    mean_t, var_t = moments(*binomial_pmf(emitted, p))
    assert abs(math.sqrt(var_t) / mean_t / target - 1) < 1e-4

# Tails of the distribution
low_limit = math.floor(0.8 * N)
high_limit = math.ceil(1.2 * N)
p_low = poisson.cdf(low_limit, N)
p_high = poisson.sf(high_limit - 1, N)
p_low_gauss = norm.cdf(-0.2 * math.sqrt(N))
assert abs(pmf[k <= low_limit].sum() / p_low - 1) < 1e-3
assert abs(pmf[k >= high_limit].sum() / p_high - 1) < 1e-3
within = pmf[np.abs(k - N) <= math.sqrt(N)].sum()
squares = (1e-3 / (side_nm * NM)) ** 2

# Electrons thrown on a closed row of squares; some return far away
cells = 10000
row_nm = cells * side_nm
x = rng.uniform(0, row_nm, round(cells * N))
landed = np.bincount((x // side_nm).astype(int) % cells, minlength=cells)
returning = x[rng.random(x.size) < back_fraction]
returning = (returning + rng.normal(0, 30000.0, returning.size)) % row_nm
back = np.bincount((returning // side_nm).astype(int) % cells,
                   minlength=cells)
crossings = landed + back
sim_noise = landed.std() / landed.mean()
noise_back = 1 / math.sqrt((1 + back_fraction) * N)
assert abs(sim_noise / noise - 1) < 0.03
assert abs(crossings.std() / crossings.mean() / noise_back - 1) < 0.03

# Random dose error from square to square
noise_dose = math.sqrt(1 / N + dose_error ** 2)
shots = rng.poisson(N * (1 + dose_error * rng.normal(size=400000)))
assert abs(shots.std() / shots.mean() / noise_dose - 1) < 0.006

# Blur of an isolated square: formula against quadrature
u = side_nm / blur_nm
stay_line = (math.erf(u / math.sqrt(2))
             - math.sqrt(2 / math.pi) / u * (1 - math.exp(-u * u / 2)))
stay_quad = quad(lambda y: norm.cdf((side_nm - y) / blur_nm)
                 - norm.cdf(-y / blur_nm), 0, side_nm)[0] / side_nm
assert abs(stay_line - stay_quad) < 1e-8
stay = stay_line ** 2
noise_blur = 1 / math.sqrt(stay * N)

# Inelastic events and deposited energy, simulated electron by electron
m = thickness_nm / free_path_nm
noise_events = math.sqrt((1 + 1 / m) / N)
noise_energy = math.sqrt((1 + (1 + loss_spread ** 2) / m) / N)
arrivals = rng.poisson(N, 10000)
starts = np.concatenate(([0], np.cumsum(arrivals)[:-1]))
hits = rng.poisson(m, arrivals.sum())
events = np.add.reduceat(hits, starts)
energy = np.add.reduceat(rng.standard_gamma(hits.astype(float)), starts)
sim_events = events.std() / events.mean()
sim_energy = energy.std() / energy.mean()
assert abs(sim_events / noise_events - 1) < 0.03
assert abs(sim_energy / noise_energy - 1) < 0.03

print(f"dose: {dose_uc:.0f} uC/cm2 = {dose_uc * UC_CM2:.3f} C/m2")
print(f"side of square: {side_nm:.0f} nm")
print(f"elementary charge: {e:.6e} C")
print(f"charge on square: {charge:.3e} C")
print(f"mean electron number N: {N:.2f}")
print(f"standard deviation: {math.sqrt(N):.2f} electrons")
print(f"relative noise: {100 * noise:.3f} %")
print(f"beam current: {beam_current * 1e9:.1f} nA")
print(f"cathode current: {cathode_current * 1e6:.0f} uA")
print(f"dwell time: {dwell * 1e9:.1f} ns")
print(f"electrons emitted in dwell time M: {M:.4e}")
print(f"passage probability p: {p:.1e}")
print(f"binomial variance / mean, minus 1: {var_sum / mean_sum - 1:.2e}")
print(f"binomial-Poisson total variation distance: {distance:.2e}")
print(f"simulated noise of landed electrons: {100 * sim_noise:.2f} %")
print(f"probability within one standard deviation: {within:.3f}")
print(f"limits for 20 % error: {low_limit} and {high_limit} electrons")
print(f"probability of 20 % or more too few: {p_low:.2e}")
print(f"same, Gaussian estimate: {p_low_gauss:.2e}")
print(f"probability of 20 % or more too many: {p_high:.2e}")
print(f"squares in 1 mm2: {squares:.1e}")
print(f"expected squares too light in 1 mm2: {squares * p_low:.0f}")
print(f"expected squares too heavy in 1 mm2: {squares * p_high:.0f}")
print(f"dose for 1 % noise at 10 nm: {dose_needed:.0f} uC/cm2")
print(f"side for 1 % noise at 100 uC/cm2: {side_needed:.2f} nm")
for s in (5.0, 20.0):
    n_s = mean_number(dose_uc, s)
    print(f"side {s:.0f} nm: N = {n_s:.1f}, noise {100 / math.sqrt(n_s):.2f} %")
print(f"dose error: {100 * dose_error:.1f} %")
print(f"noise with dose error: {100 * noise_dose:.2f} %")
print(f"blur sigma: {blur_nm:.1f} nm")
print(f"fraction kept along one axis g: {stay_line:.4f}")
print(f"fraction kept in isolated square f: {stay:.4f}")
print(f"mean number in isolated square: {stay * N:.1f}")
print(f"noise in isolated square: {100 * noise_blur:.2f} %")
print(f"backscattered fraction: {back_fraction:.2f}")
print(f"mean crossings with backscattering: {(1 + back_fraction) * N:.1f}")
print(f"noise of crossings: {100 * noise_back:.2f} %")
print(f"resist thickness: {thickness_nm:.0f} nm")
print(f"inelastic mean free path: {free_path_nm:.0f} nm")
print(f"mean events per electron m: {m:.4f}")
print(f"mean events in square: {m * N:.1f}")
print(f"noise of event count: {100 * noise_events:.2f} %")
print(f"same, simulated: {100 * sim_events:.2f} %")
print(f"relative spread of one loss c: {loss_spread:.1f}")
print(f"noise of deposited energy: {100 * noise_energy:.2f} %")
print(f"same, simulated: {100 * sim_energy:.2f} %")
print("tests ok")
```

Running it gives:

```
dose: 100 uC/cm2 = 1.000 C/m2
side of square: 10 nm
elementary charge: 1.602177e-19 C
charge on square: 1.000e-16 C
mean electron number N: 624.15
standard deviation: 24.98 electrons
relative noise: 4.003 %
beam current: 1.0 nA
cathode current: 100 uA
dwell time: 100.0 ns
electrons emitted in dwell time M: 6.2415e+07
passage probability p: 1.0e-05
binomial variance / mean, minus 1: -1.00e-05
binomial-Poisson total variation distance: 2.42e-06
simulated noise of landed electrons: 3.99 %
probability within one standard deviation: 0.683
limits for 20 % error: 499 and 749 electrons
probability of 20 % or more too few: 1.21e-07
same, Gaussian estimate: 2.92e-07
probability of 20 % or more too many: 6.80e-07
squares in 1 mm2: 1.0e+10
expected squares too light in 1 mm2: 1208
expected squares too heavy in 1 mm2: 6795
dose for 1 % noise at 10 nm: 1602 uC/cm2
side for 1 % noise at 100 uC/cm2: 40.03 nm
side 5 nm: N = 156.0, noise 8.01 %
side 20 nm: N = 2496.6, noise 2.00 %
dose error: 1.0 %
noise with dose error: 4.13 %
blur sigma: 2.0 nm
fraction kept along one axis g: 0.8404
fraction kept in isolated square f: 0.7063
mean number in isolated square: 440.8
noise in isolated square: 4.76 %
backscattered fraction: 0.15
mean crossings with backscattering: 717.8
noise of crossings: 3.73 %
resist thickness: 50 nm
inelastic mean free path: 150 nm
mean events per electron m: 0.3333
mean events in square: 208.1
noise of event count: 8.01 %
same, simulated: 7.95 %
relative spread of one loss c: 1.0
noise of deposited energy: 10.59 %
same, simulated: 10.56 %
tests ok
```
